# Minimum supply voltage for a metal-vapour arc after a whisker fuses

## Statement

A whisker bridges two conductors, fuses, and leaves a short arc in its metal vapour. The arc is fed from a source of open-circuit voltage $V_s$ through a resistance $R$ and a series inductance $L$. Its voltage at current $I>0$ is

$$V_{\rm arc}(I)=V_0+\frac{P_0}{I}.$$

**Existence.** A steady arc exists if and only if

$$V_s\ \ge\ V_{\min}=V_0+2\sqrt{P_0R}.$$

**Stability.** For $V_s>V_{\min}$ there are two steady currents, $I_-<I_+$. The higher one is stable and the lower one is unstable.

**Selection.** For $V_s>V_{\min}$ an arc that starts with current $I_0$ settles at $I_+$ if $I_0>I_-$, and goes out in a finite time if $I_0<I_-$.

**Premises and conventions.** $V_0\ge 0$, and $P_0$, $R$, $L$ and $V_s$ are positive. The constant $V_0$ is a voltage and $P_0$ is a power. Both stay fixed in time, which includes a fixed gap. The arc voltage follows the current without delay, and no capacitance lies across the gap. Current is counted positive in the direction in which the source drives it. The arc counts as extinguished when $I$ reaches zero.

The first five problems prove the statement and draw out its consequences. The sixth applies them to a tin whisker across a telecom supply.

## Problem 1. The lowest supply voltage

Find the smallest $V_s$ that allows a steady arc, and the current at which the arc then burns.

### Solution

**Answer.** The smallest voltage is $V_{\min}=V_0+2\sqrt{P_0R}$, and the current there is $I_*=\sqrt{P_0/R}$.

**Proof.** In a steady state the inductor has no voltage across it. The source must therefore supply the resistor drop and the arc voltage:

$$V_s=V_{\rm req}(I),\qquad V_{\rm req}(I)=RI+V_0+\frac{P_0}{I}.$$

The two terms that depend on current have the constant product $P_0R$. Completing the square gives

$$V_{\rm req}(I)=V_0+2\sqrt{P_0R}+\left(\sqrt{RI}-\sqrt{\frac{P_0}{I}}\right)^2 .$$

The square is never negative, so no current can satisfy the steady condition when $V_s<V_{\min}$. The square vanishes when $RI=P_0/I$, which is $I=I_*$.

Conversely, $V_{\rm req}$ is continuous, equals $V_{\min}$ at $I_*$, and grows without bound as $I\to\infty$. It therefore takes every value from $V_{\min}$ upward, and each $V_s\ge V_{\min}$ has a steady current. $\blacksquare$

At the limit the resistor drop is $RI_*=\sqrt{P_0R}$ and the arc voltage is $V_0+\sqrt{P_0R}$. The excess of $V_{\min}$ over $V_0$ is thus shared equally between the resistor and the current-dependent part of the arc voltage.

## Problem 2. The two steady currents

For $V_s>V_{\min}$, find all steady currents and place them relative to $I_*$. Show also why a non-negative discriminant does not by itself guarantee an arc.

### Solution

**Answer.** With $U=V_s-V_0$,

$$I_\pm=\frac{U\pm\sqrt{U^2-4P_0R}}{2R},\qquad I_-<I_*<I_+ .$$

**Proof.** Multiplying the steady condition by $I$ gives the quadratic

$$RI^2-UI+P_0=0,$$

whose roots are the two values stated. Their sum and product are

$$I_++I_-=\frac{U}{R},\qquad I_+I_-=\frac{P_0}{R}=I_*^2 .$$

For $V_s>V_{\min}$ we have $U>2\sqrt{P_0R}>0$. The roots are then real and distinct, and both are positive because their sum and product are positive. Since $I_*$ is their geometric mean, it lies between them. $\blacksquare$

The discriminant is also non-negative when $U\le-2\sqrt{P_0R}$. In that case the product of the roots is positive and their sum is negative, so both roots are negative. They lie outside the domain $I>0$ of the arc law and describe no arc. The condition on the supply is therefore $U\ge2\sqrt{P_0R}$, with its sign, and not $U^2\ge4P_0R$.

## Problem 3. Stability with series inductance

The current of a steady arc is disturbed by a small amount $\delta$. Determine whether $\delta$ grows or decays at each steady current, and treat the limiting case $V_s=V_{\min}$.

### Solution

**Answer.** A disturbance at $I_+$ decays and a disturbance at $I_-$ grows. The respective time constants are

$$\tau_+=\frac{L}{R}\,\frac{I_+}{I_+-I_-},\qquad \tau_-=\frac{L}{R}\,\frac{I_-}{I_+-I_-}.$$

At $V_s=V_{\min}$ the single steady current attracts from above and repels from below.

**Proof.** Kirchhoff's voltage law for the loop reads

$$L\frac{dI}{dt}=U-RI-\frac{P_0}{I}.$$

Put $I=I_s+\delta$, where $I_s$ is a steady current, and keep the first order in $\delta$:

$$L\frac{d\delta}{dt}=-\left(R-\frac{P_0}{I_s^2}\right)\delta .$$

The bracket is the sum of the source resistance and the slope $dV_{\rm arc}/dI=-P_0/I_s^2$ of the arc law. The disturbance decays if this sum is positive, which means $I_s>I_*$. By Problem 2 this holds at $I_+$ and fails at $I_-$.

For the time constants, insert $P_0=RI_+I_-$:

$$R-\frac{P_0}{I_+^2}=R\,\frac{I_+-I_-}{I_+},\qquad
R-\frac{P_0}{I_-^2}=-R\,\frac{I_+-I_-}{I_-}.$$

Dividing $L$ by the magnitudes of these sums gives $\tau_+$ and $\tau_-$.

At $V_s=V_{\min}$ the linear term vanishes, and the full equation is needed. With $U=2\sqrt{P_0R}$ it becomes

$$L\frac{dI}{dt}=-\frac{R\,(I-I_*)^2}{I}.$$

The right side is negative on both sides of $I_*$. A current above $I_*$ falls towards it, while a current below $I_*$ falls away from it. The limiting arc is steady but not stable. $\blacksquare$

## Problem 4. What the fused whisker leaves behind

Let $V_s>V_{\min}$. Just before it opens, the whisker has resistance $R_w$ and carries a steady current. The arc forms at the instant of opening and takes over the whole current. For which $R_w$ does the arc persist, and how long does it last otherwise?

### Solution

**Answer.** The arc settles at $I_+$ if

$$R_w<R_c=\frac{V_s}{I_-}-R=\frac{V_{\rm arc}(I_-)}{I_-}.$$

If $R_w>R_c$, the arc goes out after the time

$$t_q=\frac{L}{R\,(I_+-I_-)}\left[I_+\ln\!\left(1-\frac{I_0}{I_+}\right)-I_-\ln\!\left(1-\frac{I_0}{I_-}\right)\right],\qquad I_0=\frac{V_s}{R+R_w}.$$

**Proof.** The inductor keeps the current continuous through the opening, so the arc starts with the whisker current $I_0=V_s/(R+R_w)$. By the sum and product of the roots, the circuit equation factors as

$$L\frac{dI}{dt}=-\frac{R\,(I-I_-)(I-I_+)}{I}.$$

The right side is positive for $I_-<I<I_+$ and negative for $I>I_+$. From any start above $I_-$ the current therefore moves monotonically towards $I_+$. It is bounded by $I_+$, so it has a limit, and that limit must be a steady current. The one available is $I_+$.

The condition $I_0>I_-$ rearranges to $R_w<V_s/I_--R$. The second form of $R_c$ follows from $V_s-RI_-=V_{\rm arc}(I_-)$.

For $I_0<I_-$ the right side is negative all the way down to zero current. Separating the variables gives

$$t_q=\frac{L}{R}\int_0^{I_0}\frac{I\,dI}{(I_--I)(I_+-I)} .$$

The integrand is continuous on the whole interval, so $t_q$ is finite. Partial fractions turn it into

$$\frac{I}{(I_--I)(I_+-I)}=\frac{1}{I_+-I_-}\left[\frac{I_-}{I_--I}-\frac{I_+}{I_+-I}\right],$$

and term-by-term integration gives the stated result. $\blacksquare$

A supply above $V_{\min}$ can thus sustain an arc, but a whisker of high enough resistance does not hand over enough current to reach it.

## Problem 5. Resistance that rules out a steady arc

For a given $V_s>V_0$, find the series resistance above which no steady arc exists. Then bound the duration of an arc that starts with current $I_0$ when $V_s<V_{\min}$.

### Solution

**Answer.** No steady arc exists if and only if

$$R>R_b=\frac{(V_s-V_0)^2}{4P_0}.$$

An arc started below the limit is out no later than

$$t_b=\frac{L\,I_0}{V_{\min}-V_s}.$$

**Proof.** By Problem 1 there is no steady arc exactly when $V_s-V_0<2\sqrt{P_0R}$. Both sides are positive, so squaring preserves the inequality, and solving for $R$ gives $R_b$.

For the duration, write the circuit equation as

$$L\frac{dI}{dt}=V_s-V_{\rm req}(I)\le-(V_{\min}-V_s).$$

The current falls at least as fast as a straight line of slope $-(V_{\min}-V_s)/L$. That line starts at $I_0$ and reaches zero at $t_b$. $\blacksquare$

The bound depends on the starting current, so here a whisker of low resistance can lengthen the arc but cannot make it permanent.

## Problem 6. Tin whisker across a 48 V telecom supply

A tin whisker bridges a supply of 48 V with a source resistance of 10 Ω. The model arc has the assumed parameters $V_0=$ 12 V and $P_0=$ 10 W. The series inductance is set by an assumed $L/R=$ 10 µs at the source resistance alone.

1. Can a steady arc follow the fusing of the whisker, and at what current?
2. Compare two whiskers with assumed resistances just before opening of 20 Ω and 200 Ω.
3. What series resistance rules out a steady arc? Check the case of an added resistor of 30 Ω.

### Solution

**Answer.** The model's limit is 32 V, which lies below the supply voltage, so a steady arc is possible. Its stable current is 3.30 A. The whisker of lower resistance leads to this arc, and the other one does not. A total series resistance above 32.4 Ω rules out a steady arc.

**Part 1.** Problem 1 gives

$$V_{\min}=V_0+2\sqrt{P_0R},$$

which is 32 V, reached at $I_*=$ 1 A. The supply exceeds this by 16 V. Problems 2 and 3 then give two steady states:

| Quantity | Lower current | Higher current |
|---|---:|---:|
| Current (A) | 0.303 | 3.30 |
| Arc voltage (V) | 45.0 | 15.0 |
| Resistor drop (V) | 3.03 | 33.0 |
| Arc power (W) | 13.6 | 49.6 |
| Time constant of a disturbance (µs) | 1.01 | 11.0 |
| Disturbance | grows | decays |

In each column the arc voltage and the resistor drop add up to the supply voltage.

**Part 2.** The dividing whisker resistance from Problem 4 is $R_c=$ 148 Ω.

- The whisker of 20 Ω hands over 1.60 A. This lies between $I_-$ and $I_+$, so the current rises to the stable value and the arc persists.
- The whisker of 200 Ω hands over 0.229 A. This lies below $I_-$, so the arc goes out after 0.628 µs.

**Part 3.** Problem 5 gives $R_b=$ 32.4 Ω. The source already contributes 10 Ω, so the added resistor must exceed 22.4 Ω.

With 30 Ω added, the total is 40 Ω and the limit rises to 52 V, above the supply voltage. The whisker of 20 Ω now hands over 0.800 A. With $L$ unchanged, the bound of Problem 5 on the arc duration is 20 µs. Integrating the circuit equation for this case,

$$t=\int_0^{I_0}\frac{L\,I\,dI}{RI^2-UI+P_0},$$

with $R$ the total resistance, gives 10.5 µs, which respects the bound.

The voltages, currents and times found here belong to the model arc with its assumed $V_0$, $P_0$ and $L/R$. For another arc obeying the same law, the limit follows by inserting its own $V_0$ and $P_0$ in $V_{\min}=V_0+2\sqrt{P_0R}$.